# Local Range Separation of Exchange: Coordinate Scaling and the Gradient Expansion: a program that tests the result

```python
# Local range separation of exchange (Hartree atomic units, closed shell).
# E_x = int e_LR + int n eps_LDA F(a),  e_LR(r) = -1/4 int |gamma(r,r')|^2 erf(w(r)u)/u,
# a = w/(2kF), kF=(3 pi^2 n)^(1/3), s=|grad n|/(2 kF n), eps_LDA=-3kF/(4 pi).
# Claims: (A) w of scaling degree one (eta|grad n|/n or c*kF) gives E_x[n_l]=l E_x[n]; constant w
# gives l E_x[n;w/l]. (B) finite systems: E_x-E_LDA = 8 eta^2 int n eps s^2 + B eta^3+..., so
# mu=10/81 is matched by eta=sqrt(5)/18. (C) metals: e_LR + n w/sqrt(pi) -> w^2 A(r)/pi with
# A = Fermi-surface integral of |u_k(r)|^2/(2pi)^3, so mu_eff -> 0 for the weakly perturbed gas.
import numpy as np
from scipy.special import erf, erfc, spherical_jn
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf

pi = np.pi; SP = np.sqrt(pi)
EV = physical_constants['Hartree energy in eV'][0]
MU = 10/81; ETA = np.sqrt(MU/8)

def gl(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(b-a)*x+0.5*(a+b), 0.5*(b-a)*w

def panels(edges, n):
    p = [gl(a, b, n) for a, b in zip(edges[:-1], edges[1:])]
    return np.concatenate([x for x, _ in p]), np.concatenate([w for _, w in p])

def F_sr(a):
    b = 1/(4*a*a)
    return 1-8/3*a*(SP*erf(1/(2*a))+2*a*np.exp(-b)-3*a-4*a**3*np.expm1(-b))

def kfermi(n): return (3*pi**2*n)**(1/3)
def e_lda(n): return -3*kfermi(n)*n/(4*pi)
def e_lr_lda(n, w): return e_lda(n)*(1-F_sr(w/(2*kfermi(n))))

# ---- uniform gas: short-range factor from the exchange hole
def F_hole(a):
    top = 6.5/(2*a)
    y, w = panels(np.linspace(0, top, max(20, int(top))+1), 10)
    return 4*np.sum(w*spherical_jn(1, y)**2/y*erfc(2*a*y))
for a in (0.01, 0.1, 0.5, 2.0):
    assert abs(F_hole(a)-F_sr(a)) < 1e-9
c2 = (F_hole(0.01)-1+8*SP/3*0.01)/0.01**2
tf = lambda x: (erf(x)/x-2/SP)/x**2 if x > 1e-2 else -2/(3*SP)*(1-0.3*x*x)
tail = quad(tf, 0, 1)[0]+quad(tf, 1, np.inf)[0]
c2_tail = 2*pi*(-9/4/(3*pi**2))*tail*4/(3/(4*pi))
assert abs(tail+1) < 1e-7 and abs(c2-c2_tail) < 2e-3      # a^4 term shifts c2 by 1.1e-3
print(f"F(0.1) hole quadrature / closed form: {F_hole(0.1):.8f} / {F_sr(0.1):.8f}")
print(f"tail integral {tail:.6f}; a^2 coeff: hole(a=0.01) {c2:.4f}, tail {c2_tail:.4f}")

# ---- gradient coefficient from the first-order exchange response (kF=1)
def disc(A, B, tau):   # int_0^A dx int_0^B dy 1/sqrt((tau+x+y)^2-4xy)
    R = np.sqrt(tau*tau+2*tau*(A+B)+(A-B)**2)
    def lg(al, C):
        neg = al < 0
        return np.log(np.where(neg, 2*C, al+R)/np.where(neg, R-al, 2*tau))
    return A*lg(B+tau-A, A)+B*lg(A+tau-B, B)+(R-A-B-tau)/2
xg, wg = gl(0, 0.7, 60); yg, vg = gl(0, 0.4, 60)
num = wg @ (1/np.sqrt((0.3+xg[:, None]+yg)**2-4*xg[:, None]*yg)) @ vg
assert abs(num-disc(0.7, 0.4, 0.3)) < 1e-10

def kernel_ratio(q, n=70):   # f_x(q)/(-pi)
    def g(z, y):
        Ab, As = np.maximum(1-(z-q/2)**2, 0), np.maximum(1-(z+q/2)**2, 0)
        Bb, Bs = np.maximum(1-(y-q/2)**2, 0), np.maximum(1-(y+q/2)**2, 0)
        J = lambda t: disc(Ab, Bb, t)-disc(Ab, Bs, t)-disc(As, Bb, t)+disc(As, Bs, t)
        tm, tp = (z-y)**2, (z+y)**2
        return (J(tm)*tm-J(tp)*tp)/(q*z*y)**2
    c = 1-q/2; u, wu = gl(0, 1, n)
    z, wz = gl(0, c, n); Z = z[:, None]
    tot = (wz*z) @ g(Z, Z*u) @ wu
    z, wz = gl(c, 1+q/2, n); Z = z[:, None]
    tot += c*(wz @ g(Z, c*u+0*Z) @ wu)
    tot += (wz*(z-c)) @ g(Z, c+(Z-c)*u) @ wu
    chi1 = 4*pi**3/(2*pi)**6*4*tot
    x = q/2
    chi0 = -(0.5+(1-x*x)/(4*x)*np.log((1+x)/(1-x)))/pi**2
    return chi1/chi0**2/(-pi)
r1, r2 = kernel_ratio(0.2), kernel_ratio(0.4)
c_num = (4*(r1-1)/0.01-(r2-1)/0.04)/3
mu_num = 2*c_num/9
assert abs(mu_num/MU-1) < 1e-2
print(f"f_x/(-pi/kF^2): q=0.2kF {r1:.6f}, q=0.4kF {r2:.6f}")
print(f"c={c_num:.4f} (5/9={5/9:.4f}); mu={mu_num:.5f} (10/81={MU:.5f})")
print(f"eta=sqrt(mu/8): numerical {np.sqrt(mu_num/8):.5f}, sqrt5/18={np.sqrt(5)/18:.5f}")

# ---- HCl, RHF/def2-SVP orbitals
RB, LAM, W0 = 2.4, 1.5, 0.4
def build(lam):
    bas = {el: [[b[0]]+[[p[0]*lam**2]+list(p[1:]) for p in b[1:]]
                for b in gto.basis.load('def2-svp', el)] for el in ('Cl', 'H')}
    return gto.M(atom=[('Cl', (0, 0, 0)), ('H', (0, 0, RB/lam))], unit='Bohr',
                 basis=bas, verbose=0)
mol1 = build(1.0); mf = scf.RHF(mol1); mf.chkfile = None; mf.conv_tol = 1e-10
mf.kernel(); assert mf.converged
dm = mf.make_rdm1()

class System:
    def __init__(s, lam):
        s.mol = build(lam); R = RB/lam
        x = (np.arange(56)+0.5)/56              # radial grid is the same for every lam
        r = -5*np.log(1-x**3); dr = 15*x*x/(1-x**3)/56
        ct, wt = gl(-1, 1, 16)
        pts, wts = [], []
        for i, z0 in enumerate((0.0, R)):
            X = np.outer(r, np.sqrt(1-ct**2)).ravel(); Zc = np.outer(r, ct).ravel()+z0
            m = (np.hypot(X, Zc)-np.hypot(X, Zc-R))/R
            m = m-0.3*(1-m*m)
            for _ in range(3): m = 1.5*m-0.5*m**3
            cell = 0.5*(1-m) if i == 0 else 0.5*(1+m)
            pts.append(np.c_[X, 0*X, Zc]); wts.append(2*pi*np.outer(r*r*dr, wt).ravel()*cell)
        pts, wts = np.vstack(pts), np.concatenate(wts)
        ao = s.mol.eval_gto('GTOval_sph_deriv1', pts)
        f = ao[0] @ dm; n = np.einsum('pi,pi->p', f, ao[0])
        gr = 2*np.einsum('pi,xpi->xp', f, ao[1:4])
        k = (n > 1e-10) & (wts*n > 1e-13)
        s.p, s.w, s.f, s.n = pts[k], wts[k], f[k], n[k]
        s.g = np.maximum(np.linalg.norm(gr[:, k], axis=0)/s.n, 1e-4)
        s.lda = s.w @ e_lda(s.n)
    def e_lr(s, w):   # Gaussian charge of exponent w^2 has potential erf(w u)/u
        out = np.empty(len(w))
        for i in range(len(w)):
            s.mol.set_rinv_origin(s.p[i]); s.mol.set_rinv_zeta(w[i]**2)
            out[i] = -0.25*s.f[i] @ s.mol.intor('int1e_rinv', hermi=1) @ s.f[i]
        return out
    def delta(s, w): return s.w @ (s.e_lr(w)-e_lr_lda(s.n, w))
    def exact(s, w):  # analytic exchange energy; w=0 is the full Coulomb interaction
        with s.mol.with_range_coulomb(w):
            eri = s.mol.intor('int2e')
        return -0.25*np.einsum('il,il->', dm, np.einsum('ijkl,jk->il', eri, dm))
    def delta_const(s, w): return s.exact(w)-s.w @ e_lr_lda(s.n, w)
S1, S2 = System(1.0), System(LAM)
for S in (S1, S2): assert abs(S.w @ S.n-18) < 1e-3
grid_c, ana_c = S1.w @ S1.e_lr(W0+0*S1.n), S1.exact(W0)
assert abs(grid_c/ana_c-1) < 2e-4
w1 = ETA*S1.g; elr1 = S1.e_lr(w1)
d1 = S1.w @ (elr1-e_lr_lda(S1.n, w1)); d2 = S2.delta(ETA*S2.g)
k1, k2 = S1.delta(0.1*kfermi(S1.n)), S2.delta(0.1*kfermi(S2.n))
c1, c2l, c1s = S1.delta_const(W0), S2.delta_const(W0), S1.delta_const(W0/LAM)
assert abs(d2/LAM/d1-1) < 3e-3 and abs(k2/LAM/k1-1) < 3e-3     # grid error
assert abs((S2.lda+d2)/LAM/(S1.lda+d1)-1) < 2e-4
assert abs(c2l/LAM/c1-1) > 0.1 and abs(c2l/LAM/c1s-1) < 3e-3
ov, r1m, r2m = mol1.intor('int1e_ovlp'), mol1.intor('int1e_r'), mol1.intor('int1e_r2')
qf = lambda M: np.einsum('pi,ij,pj->p', S1.f, M, S1.f)
nM2 = 0.5*(qf(r2m)-2*sum(S1.p[:, x]*qf(r1m[x]) for x in range(3))+(S1.p**2).sum(1)*qf(ov))
exc = elr1+S1.n*w1/SP; slack = 1e-8*S1.n*w1
assert np.all(exc > -slack) and np.all(exc < nM2*w1**3/(3*SP)+slack)
Is2 = S1.w @ (e_lda(S1.n)*(S1.g/(2*kfermi(S1.n)))**2)
B = S1.w @ (nM2*S1.g**3)/(3*SP)
es = 0.005; ds = S1.delta(es*S1.g)
assert abs((ds-B*es**3)/Is2/(8*es**2)-1) < 1e-2               # eta^4, eta^5 terms remain
ehf = S1.exact(0.0)
print(f"HCl RHF/def2-SVP R={RB} bohr, lambda={LAM}, E_RHF={mf.e_tot:.5f} Ha")
print(f"grid points {len(S1.n)}, electrons {S1.w @ S1.n:.5f} / scaled {S2.w @ S2.n:.5f}")
print(f"E_LR(w={W0}/bohr): grid {grid_c:.5f}, analytic {ana_c:.5f} Ha")
print(f"E_x HF {ehf:.4f} Ha; LDA {S1.lda:.4f} Ha; GE2 {S1.lda+MU*Is2:.4f} Ha")
print(f"int n eps s^2 = {Is2:.4f} Ha; mu*that = {MU*Is2:.4f} Ha = {MU*Is2*EV:.2f} eV")
print(f"local w, eta=sqrt5/18: E_x {S1.lda+d1:.4f} Ha, scaled/lambda {(S2.lda+d2)/LAM:.4f} Ha")
print(f"  Delta {d1:.4f} Ha = {d1*EV:.2f} eV, scaled/lambda {d2/LAM:.4f} Ha")
print(f"  fraction of GE2 correction {d1/(MU*Is2):.3f}; of HF-LDA {d1/(ehf-S1.lda):.3f}")
print(f"w=0.1kF: Delta {k1:.4f}, scaled/lambda {k2/LAM:.4f} Ha")
print(f"const w={W0}: Delta {c1:.4f}, scaled/lambda {c2l/LAM:.4f}, at w/lambda {c1s:.4f} Ha")
print(f"  scaling violation {c2l/LAM-c1:.4f} Ha = {(c2l/LAM-c1)*EV:.2f} eV")
print(f"B={B:.2f} Ha; |B eta^3/(8 eta^2 I)| = {abs(B/(8*Is2)):.2f} eta = {abs(B*ETA/(8*Is2)):.3f}")
print(f"eta={es}: mu_eff/(8eta^2) raw {ds/Is2/(8*es**2):.4f}, "
      f"minus B term {(ds-B*es**3)/Is2/(8*es**2):.4f}")

# ---- gas in v0 cos(qz), chemical potential CP
CP, q = 0.5, 1.2
G = q*np.arange(-3, 4); zs = (np.arange(8)+0.5)*pi/(8*q); ph = np.exp(1j*np.outer(G, zs))
def bands(k, v0):
    H = np.zeros((len(k), 7, 7)); i = np.arange(7)
    H[:, i, i] = 0.5*(k[:, None]+G)**2
    H[:, i[1:], i[:-1]] = v0/2; H[:, i[:-1], i[1:]] = v0/2
    e, c = np.linalg.eigh(H)
    assert e[:, 2].min() > CP
    c = c[:, :, :2]
    return np.sqrt(np.maximum(2*(CP-e[:, :2]), 0)), c, np.swapaxes(c, 1, 2) @ ph
def lens(a, b, d):   # overlap area of discs of radii a, b with centres d apart
    sa, sb = np.maximum(a, 1e-30), np.maximum(b, 1e-30)
    t = (a*a*np.arccos(np.clip((d*d+a*a-b*b)/(2*d*sa), -1, 1))
         + b*b*np.arccos(np.clip((d*d+b*b-a*a)/(2*d*sb), -1, 1))
         - 0.5*np.sqrt(np.maximum(((a+b)**2-d*d)*(d*d-(a-b)**2), 0)))
    return np.where(d >= a+b, 0, np.where(d <= abs(a-b), pi*np.minimum(a, b)**2, t))
def gas(v0, rule, nk=400):   # returns n, list of w(z), list of e_LR + n w/sqrt(pi)
    k = q*((np.arange(nk)+0.5)/nk-0.5); fac = q/nk/(2*pi)**3
    ka, ca, ua = bands(k, v0)
    du = np.swapaxes(ca, 1, 2) @ (1j*G[:, None]*ph)
    ns = fac*np.einsum('km,kmz->z', pi*ka**2, abs(ua)**2)
    dns = fac*np.einsum('km,kmz->z', pi*ka**2, 2*(ua.conj()*du).real)
    ws = rule(ns, dns)
    Q, wQ = panels(9*max(w.max() for w in ws)*np.array([0, .125, .25, .5, 1]), 5)
    th, wth = gl(0, pi/2, 10); P = np.zeros((len(Q), len(zs)))
    for iq, Qv in enumerate(Q):
        for t, wt in zip(th, wth):
            kb, cb, ub = bands(k-Qv*np.cos(t), v0)
            pair = (np.swapaxes(ca, 1, 2) @ cb)*lens(ka[:, :, None], kb[:, None, :], Qv*np.sin(t))
            Sz = fac*(ua*(pair @ ub.conj())).real.sum((0, 1))
            P[iq] += wt*np.sin(t)*(ns-Sz)
    return 2*ns, ws, [2/pi*wQ @ (np.exp(-Q[:, None]**2/(4*w*w))*P) for w in ws]
one = np.ones(len(zs))
n, ws, ex = gas(0.0, lambda a, b: [0.05*one])
ref = e_lr_lda(n, ws[0])+n*ws[0]/SP
assert np.max(abs(ex[0]/ref-1)) < 2e-3
print(f"gas: chem. pot. {CP} Ha, q={q}/bohr; v0=0,w=0.05: pairs/LDA = {ex[0][0]/ref[0]:.5f}")
n, ws, ex = gas(0.3, lambda a, b: [0.01*one, 0.005*one])
A_def = 2*pi*ex[1]/0.005**2-pi*ex[0]/0.01**2
kk = q*((np.arange(20000)+0.5)/20000-0.5); ka, ca, ua = bands(kk, 0.3)
vz = np.einsum('kgm,kg->km', ca**2, kk[:, None]+G)
A_fs = q/20000/(2*pi)**2*np.einsum('km,kmz->z', np.sqrt(ka**2+vz**2)*(ka > 0), abs(ua)**2)
A_lda = kfermi(n)**2/(2*pi**2)
assert np.max(abs(A_def/A_fs-1)) < 1.5e-2 and np.max(abs(A_lda/A_fs-1)) > 5e-2
for j in (0, 4, 7):
    print(f"v0=0.3 qz={q*zs[j]:.3f}: n={n[j]:.5f}/bohr^3 A(pairs) {A_def[j]:.5f} "
          f"A(FS) {A_fs[j]:.5f} kF^2/2pi^2 {A_lda[j]:.5f} /bohr^2")
Rs = []
for v0 in (0.08, 0.02):
    n, ws, ex = gas(v0, lambda a, b: [ETA*abs(b)/a])
    w = ws[0]; D = ex[0]-n*w/SP-e_lr_lda(n, w)
    Rs.append(D.sum()/(e_lda(n)*2*w*w/kfermi(n)**2).sum())
    print(f"v0={v0} Ha: modulation {(n.max()-n.min())/(2*n.mean()):.4f}, "
          f"max w {w.max():.5f}/bohr, mu_eff/mu = {Rs[-1]:.4f}")
assert abs(Rs[1]) < 0.03 and abs(Rs[1]) < abs(Rs[0])
print("success")
```

Printed output:

```
F(0.1) hole quadrature / closed form: 0.60627897 / 0.60627897
tail integral -1.000000; a^2 coeff: hole(a=0.01) 7.9989, tail 8.0000
f_x/(-pi/kF^2): q=0.2kF 1.005588, q=0.4kF 1.022754
c=0.5555 (5/9=0.5556); mu=0.12344 (10/81=0.12346)
eta=sqrt(mu/8): numerical 0.12422, sqrt5/18=0.12423
HCl RHF/def2-SVP R=2.4 bohr, lambda=1.5, E_RHF=-459.93829 Ha
grid points 1637, electrons 18.00000 / scaled 18.00000
E_LR(w=0.4/bohr): grid -3.73664, analytic -3.73664 Ha
E_x HF -27.9103 Ha; LDA -25.7271 Ha; GE2 -27.0916 Ha
int n eps s^2 = -11.0521 Ha; mu*that = -1.3645 Ha = -37.13 eV
local w, eta=sqrt5/18: E_x -26.3300 Ha, scaled/lambda -26.3300 Ha
  Delta -0.6029 Ha = -16.41 eV, scaled/lambda -0.6029 Ha
  fraction of GE2 correction 0.442; of HF-LDA 0.276
w=0.1kF: Delta -0.2785, scaled/lambda -0.2785 Ha
const w=0.4: Delta -0.2487, scaled/lambda -0.1488, at w/lambda -0.1488 Ha
  scaling violation 0.1000 Ha = 2.72 eV
B=806.20 Ha; |B eta^3/(8 eta^2 I)| = 9.12 eta = 1.133
eta=0.005: mu_eff/(8eta^2) raw 0.9547, minus B term 1.0003
gas: chem. pot. 0.5 Ha, q=1.2/bohr; v0=0,w=0.05: pairs/LDA = 1.00000
v0=0.3 qz=0.196: n=0.01406/bohr^3 A(pairs) 0.02648 A(FS) 0.02647 kF^2/2pi^2 0.02824 /bohr^2
v0=0.3 qz=1.767: n=0.03801/bohr^3 A(pairs) 0.04775 A(FS) 0.04774 kF^2/2pi^2 0.05481 /bohr^2
v0=0.3 qz=2.945: n=0.06523/bohr^3 A(pairs) 0.06724 A(FS) 0.06723 kF^2/2pi^2 0.07857 /bohr^2
v0=0.08 Ha: modulation 0.2034, max w 0.03082/bohr, mu_eff/mu = 0.0217
v0=0.02 Ha: modulation 0.0512, max w 0.00765/bohr, mu_eff/mu = 0.0060
success
```
